# Why Near-Field Heat Flux Between Doped Silicon Surfaces Peaks with Doping: test program

```python
"""Near-field heat exchange between two doped-silicon half-spaces.

Result under test: the flux per kelvin h rises and then falls with carrier
density n. Without the Planck factor it only rises, because each wavevector k
then contributes  integral(tau d omega) = pi*gamma*M/(1+M),
M = (ws/gamma)^2 * g(q),  q = exp(-k*d).
Symbols (atomic units): ws surface-plasmon frequency, gamma Drude loss rate,
tau tunnelling probability, d gap, kT thermal energy,
W(x) = x^2 e^x/(e^x-1)^2 Planck factor of the flux per kelvin.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence

HARTREE = sc.physical_constants["Hartree energy"][0]
EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
LIGHT = 1 / sc.fine_structure
NM = 1e-9 / BOHR
PER_CM3 = 1e6 * BOHR**3
MOBILITY_AU = sc.e * BOHR**2 / sc.hbar          # m^2/(V s)
FLUX_UNIT = sc.k * HARTREE / sc.hbar / BOHR**2 * 1e-4   # W/(cm^2 K)

# Rough typical silicon parameters
EPS_INF = 11.7
M_LONG, M_TRANS = 0.92, 0.19
M_COND = 3 / (1 / M_LONG + 2 / M_TRANS)
M_DOS = (M_LONG * M_TRANS**2) ** (1 / 3)
MU_MIN, MU_MAX, N_REF, MU_POWER = 70.0, 1400.0, 1e17, 0.7
TEMP = 300.0
GAP_NM = 10.0
BARRIER_EV = 0.5
DONOR_EV = 0.045
N_BAND = 2.8e19

R_INF = (EPS_INF - 1) / (EPS_INF + 1)
A = 1 - R_INF
GAP = GAP_NM * NM
KT = sc.k * TEMP / HARTREE


def mobility(n):
    return MU_MIN + (MU_MAX - MU_MIN) / (1 + (n / N_REF) ** MU_POWER)


def silicon(n, mobility_factor=1.0):
    """Surface-plasmon frequency and loss rate for n in cm^-3."""
    wp2 = 4 * np.pi * n * PER_CM3 / M_COND
    mu = mobility(n) * mobility_factor * 1e-4 / MOBILITY_AU
    return np.sqrt(wp2 / (EPS_INF + 1)), 1 / (M_COND * mu)


def permittivity(omega, ws, gamma):
    wp2 = ws**2 * (EPS_INF + 1)
    return EPS_INF - wp2 / (omega * (omega + 1j * gamma))


def planck(x):
    return (x / 2 / np.sinh(x / 2)) ** 2


def reflection(omega, ws, gamma):
    eps = permittivity(omega, ws, gamma)
    return (eps - 1) / (eps + 1)


def tunnelling(r, q):
    return 4 * r.imag**2 * q**2 / abs(1 - r**2 * q**2) ** 2


def channel_sum(omega, ws, gamma):
    """d^2 times the k integral of tau, in closed form."""
    r = reflection(omega, ws, gamma)
    return r.imag / (2 * r.real) * spence(1 - r * r).imag


def flux(ws, gamma, kt=KT, window=True, cut=np.inf):
    """Electrostatic flux per kelvin by frequency quadrature."""
    if window:
        omega = kt * np.geomspace(1e-4, 40, 4000)
        weight = planck(omega / kt)
    else:
        omega = ws * np.geomspace(1e-5, 300, 4000)
        weight = np.ones_like(omega)
    f = channel_sum(omega, ws, gamma) * weight * omega * (omega < cut)
    return trapezoid(f, np.log(omega)) / (4 * np.pi**2 * GAP**2) * FLUX_UNIT


def match_factor(q):
    return A**2 * q**2 / ((1 - R_INF**2 * q**2) * (1 - R_INF * q**2))


def classical_flux(ws, gamma):
    """Flux without Planck factor from the closed frequency integral."""
    def integrand(x):
        m = (ws / gamma) ** 2 * match_factor(np.exp(-x))
        return x * m / (1 + m)
    value = quad(integrand, 0, 30, limit=200)[0]
    return gamma * value / (4 * np.pi * GAP**2) * FLUX_UNIT


def layered_flux(n, width):
    """Electrostatic flux with a carrier-free layer on each surface."""
    ws, gamma = silicon(n)
    omega = KT * np.geomspace(1e-4, 40, 300)[:, None]
    x = np.geomspace(1e-3, 20, 300)[None, :]
    eps = permittivity(omega, ws, gamma)
    inner = (eps - EPS_INF) / (eps + EPS_INF) * np.exp(-2 * x * width / GAP)
    r = (R_INF + inner) / (1 + R_INF * inner)
    by_k = trapezoid(tunnelling(r, np.exp(-x)) * x**2, np.log(x[0]), axis=1)
    w = omega[:, 0]
    total = trapezoid(by_k * planck(w / KT) * w, np.log(w))
    return total / (4 * np.pi**2 * GAP**2) * FLUX_UNIT


def retarded_flux(eps_of_omega, gap):
    """Full theory: (propagating, evanescent s, evanescent p)."""
    omega = KT * np.geomspace(1e-4, 35, 240)[:, None]
    eps = eps_of_omega(omega)
    k0 = omega / LIGHT

    def fresnel(kz, k2):
        kz_in = np.sqrt(eps * k0**2 - k2 + 0j)
        return ((kz - kz_in) / (kz + kz_in),
                (eps * kz - kz_in) / (eps * kz + kz_in))

    kappa = np.geomspace(1e-4, 20, 300)[None, :] / gap
    parts = []
    for r in fresnel(1j * kappa, kappa**2 + k0**2):
        tau = tunnelling(r, np.exp(-kappa * gap))
        parts.append(trapezoid(tau * kappa**2, np.log(kappa[0]), axis=1))
    steps = 100
    kz = k0 * (np.arange(steps) + 0.5)[None, :] / steps
    far = 0
    for r in fresnel(kz, k0**2 - kz**2):
        tau = (1 - abs(r)**2)**2 / abs(1 - r**2 * np.exp(2j * kz * gap))**2
        far = far + np.sum(tau * kz, axis=1) * k0[:, 0] / steps
    w = omega[:, 0]
    scale = FLUX_UNIT / (4 * np.pi**2)
    return [scale * trapezoid(p * planck(w / KT) * w, np.log(w))
            for p in (far, parts[0], parts[1])]


def silicon_retarded(n, gap=GAP):
    ws, gamma = silicon(n)
    return retarded_flux(lambda w: permittivity(w, ws, gamma), gap)


def best_doping(function):
    """Global grid search, then refinement; the maximum must be interior."""
    logs = np.linspace(17, 20.6, 19)
    values = [function(10**s) for s in logs]
    i = int(np.argmax(values))
    assert 0 < i < len(logs) - 1
    found = minimize_scalar(lambda s: -np.log(function(10**s)),
                            bounds=(logs[i - 1], logs[i + 1]),
                            method="bounded", options={"xatol": 1e-4})
    return 10**found.x


# Gap-mode form of tau, and its frequency integral, against the definition
for loss in (0.05, 0.4, 2.0):
    for kd in (0.2, 1.0, 2.0):
        q = np.exp(-kd)
        low2 = (1 - q) / (1 - R_INF * q)
        high2 = (1 + q) / (1 + R_INF * q)
        w = np.linspace(0.1, 2.5, 40)
        direct = tunnelling(reflection(w, 1.0, loss), q)
        modes = (loss * w * (high2 - low2)) ** 2 / (
            ((low2 - w**2)**2 + (loss * w)**2)
            * ((high2 - w**2)**2 + (loss * w)**2))
        assert np.allclose(direct, modes, rtol=1e-8)
        grid = np.geomspace(1e-6, 1e3, 40000)
        tau = tunnelling(reflection(grid, 1.0, loss), q)
        area = trapezoid(tau * grid, np.log(grid))
        m = match_factor(q) / loss**2
        assert abs(area / (np.pi * loss * m / (1 + m)) - 1) < 1e-4

# Closed k integral against quadrature
for w, loss in ((0.3, 0.5), (1.0, 0.5), (1.2, 0.1)):
    r = complex(reflection(w, 1.0, loss))
    number = quad(lambda x: x * tunnelling(r, np.exp(-x)), 0, 30, limit=300)[0]
    assert abs(number / channel_sum(w, 1.0, loss) - 1) < 1e-6

# Low-frequency tail of a plasmon far above the thermal window
w, loss = 0.01, 0.02
rho = A * (w**2 + 1j * loss * w)
tail = rho.imag * (rho.imag * (1 - np.log(2 * abs(rho)))
                   + rho.real * (np.pi - np.angle(rho)))
assert abs(tail / channel_sum(w, 1.0, loss) - 1) < 0.01

# Retarded code: black-body limit and electrostatic limit
black = sum(retarded_flux(lambda w: np.ones_like(w) + 0j, GAP))
black_law = 4 * sc.Stefan_Boltzmann * TEMP**3 * 1e-4
assert abs(black / black_law - 1) < 2e-3
small_gap = 1.0 * NM
static = flux(*silicon(1e19)) * (GAP / small_gap) ** 2
assert abs(silicon_retarded(1e19, small_gap)[2] / static - 1) < 0.02

# Silicon: Planck factor removed -> only a rise
scan = np.geomspace(1e17, 4e20, 25)
loss_scan = np.array([silicon(n)[1] for n in scan])
assert np.all(np.diff(loss_scan) > 0) and np.all(np.diff(scan / loss_scan) > 0)
no_window = np.array([flux(*silicon(n), window=False) for n in scan])
closed = np.array([classical_flux(*silicon(n)) for n in scan])
assert np.allclose(no_window, closed, rtol=2e-3)
assert np.all(np.diff(no_window) > 0)

# Silicon: Planck factor present -> interior maximum
n_best = best_doping(lambda n: flux(*silicon(n)))
ws_best, loss_best = silicon(n_best)
h_best = flux(ws_best, loss_best)
assert flux(*silicon(1e18)) < h_best and flux(*silicon(1e20)) < h_best / 2

# The fall does not need a growing loss
n_fixed_loss = best_doping(lambda n: flux(silicon(n)[0], loss_best))

# Loss varied at the best doping
losses = ws_best * np.geomspace(0.01, 10, 150)
by_loss = np.array([flux(ws_best, g) for g in losses])
i_loss = int(np.argmax(by_loss))
assert 0 < i_loss < len(losses) - 1 and losses[i_loss] < loss_best

# Narrow-line rule for the peak, tested on a narrow line
def peak_rule(p):
    return brentq(lambda x: x / np.tanh(x / 2) - p - 2, 0.1, 20)


narrow = minimize_scalar(lambda x: -flux(x * KT, 0.01 * x * KT),
                         bounds=(1, 6), method="bounded").x
assert abs(narrow / peak_rule(1.0) - 1) < 0.05
step = 1.02
growth = np.log(classical_flux(*silicon(n_best * step))
                / classical_flux(*silicon(n_best / step))) / np.log(step)
x_rule = peak_rule(growth)     # growth is the power of ws, since ws^2 ~ n
n_rule = n_best * (x_rule * KT / ws_best) ** 2

# Hotter surfaces, wider window, higher best doping
kt_hot = KT * 400 / TEMP
n_hot = best_doping(lambda n: flux(*silicon(n), kt=kt_hot))
assert n_hot > n_best

# Full retarded theory
n_full = best_doping(lambda n: sum(silicon_retarded(n)))
full_best = silicon_retarded(n_full)
full_heavy = silicon_retarded(1e20)
assert sum(full_heavy) < sum(full_best) / 2

# Neglected effects
assert abs(layered_flux(n_best, 0.0) / h_best - 1) < 5e-3


def depletion(n):
    return np.sqrt(EPS_INF * BARRIER_EV / EV / (2 * np.pi * n * PER_CM3))


n_depleted = best_doping(lambda n: layered_flux(n, depletion(n)))
assert n_depleted > n_best
density = n_best * PER_CM3
debye = np.sqrt(EPS_INF * KT / (4 * np.pi * density))
fermi = (3 * np.pi**2 * density / 6) ** (2 / 3) / (2 * M_DOS)
speed = np.sqrt(3 * KT / M_COND)
half = N_BAND / 2 * np.exp(-DONOR_EV / EV / KT)
ionized = (-half + np.sqrt(half**2 + 4 * half * 1e18)) / 2 / 1e18
n_low_mu = best_doping(lambda n: flux(*silicon(n, 0.5)))
h_low_mu = flux(*silicon(n_best, 0.5))

print(f"temperature {TEMP:.0f} K, gap {GAP_NM:.0f} nm, kT {KT*EV:.5f} eV")
print(f"permittivity {EPS_INF}, r_inf {R_INF:.4f}, A {A:.4f}")
print(f"masses long {M_LONG}, trans {M_TRANS}, cond {M_COND:.4f} m_e")
print(f"mobility curve {MU_MIN:.0f} to {MU_MAX:.0f} cm2/Vs,"
      f" n_ref {N_REF:.0e} cm-3, power {MU_POWER}")
x_half = brentq(lambda x: planck(x) - 0.5, 1, 6)
print(f"Planck factor is 1/2 at {x_half:.3f} kT = {x_half*KT*EV:.4f} eV")
for n in (1e17, 1e18, n_best, 1e20):
    ws, gamma = silicon(n)
    h, hc = flux(ws, gamma), classical_flux(ws, gamma)
    print(f"n {n:.3e} cm-3: mobility {mobility(n):.1f} cm2/Vs")
    print(f"  ws {ws*EV:.4f} eV, loss {gamma*EV:.4f} eV,"
          f" loss/ws {gamma/ws:.3f}")
    print(f"  W(ws/kT) {planck(ws/KT):.4f}, M at kd=1"
          f" {(ws/gamma)**2*match_factor(np.exp(-1)):.5f}")
    print(f"  h_classical {hc:.4f}, h {h:.4f} W/(cm2 K),"
          f" mean W {h/hc:.4f}")
print(f"flux ratio 1e18/1e17: {flux(*silicon(1e18))/flux(*silicon(1e17)):.3f}")
print(f"conductivity ratio 1e18/1e17: {10*mobility(1e18)/mobility(1e17):.3f}")
ws, gamma = silicon(1e20)
print(f"share of h below ws/2 at 1e20: "
      f"{flux(ws, gamma, cut=ws/2)/flux(ws, gamma):.3f}")
print(f"matched loss/ws at kd=1: {np.sqrt(match_factor(np.exp(-1))):.4f}")
print(f"best loss at best n: {losses[i_loss]*EV:.4f} eV,"
      f" loss/ws {losses[i_loss]/ws_best:.3f}")
print(f"flux gain at that loss: factor {by_loss[i_loss]/h_best:.3f}")
print(f"best n with loss held fixed: {n_fixed_loss:.3e} cm-3")
print(f"narrow-line test: peak ws/kT {narrow:.3f}, rule {peak_rule(1.0):.3f}")
print(f"silicon: growth power p {growth:.3f}, ws/kT {ws_best/KT:.3f}")
print(f"  rule gives ws/kT {x_rule:.3f}, n {n_rule:.3e} cm-3")
print(f"best n at 400 K, same material data: {n_hot:.3e} cm-3")
print(f"full theory: best n {n_full:.3e} cm-3,"
      f" h {sum(full_best):.4f} W/(cm2 K)")
print(f"  evanescent s share there {full_best[1]/sum(full_best):.4f}")
print(f"  at 1e20: h {sum(full_heavy):.4f} W/(cm2 K),"
      f" s share {full_heavy[1]/sum(full_heavy):.3f}")
print(f"black-body h {black_law:.3e} W/(cm2 K),"
      f" enhancement {sum(full_best)/black_law:.0f}")
print(f"depletion, {BARRIER_EV} eV barrier: width at best n"
      f" {depletion(n_best)/NM:.2f} nm")
print(f"  flux factor there {layered_flux(n_best, depletion(n_best))/h_best:.3f}")
print(f"  best n with depletion {n_depleted:.3e} cm-3, h "
      f"{layered_flux(n_depleted, depletion(n_depleted)):.4f} W/(cm2 K)")
print(f"Debye length at best n {debye/NM:.3f} nm; as empty layer,"
      f" flux factor {layered_flux(n_best, debye)/h_best:.3f}")
print(f"thermal speed/(d*ws) {speed/(GAP*ws_best):.4f}")
print(f"zero-temperature Fermi energy {fermi*EV:.4f} eV,"
      f" over kT {fermi/KT:.3f}")
print(f"ionized share, 1e18 cm-3 donors at {DONOR_EV} eV,"
      f" band density {N_BAND:.1e} cm-3: {ionized:.3f}")
print(f"mobility halved: best n {n_low_mu:.3e} cm-3,"
      f" flux factor at old best n {h_low_mu/h_best:.3f}")
print("all assertions hold")
```

Printed output:

```
temperature 300 K, gap 10 nm, kT 0.02585 eV
permittivity 11.7, r_inf 0.8425, A 0.1575
masses long 0.92, trans 0.19, cond 0.2583 m_e
mobility curve 70 to 1400 cm2/Vs, n_ref 1e+17 cm-3, power 0.7
Planck factor is 1/2 at 2.983 kT = 0.0771 eV
n 1.000e+17 cm-3: mobility 735.0 cm2/Vs
  ws 0.0065 eV, loss 0.0061 eV, loss/ws 0.941
  W(ws/kT) 0.9948, M at kd=1 0.00474
  h_classical 0.1316, h 0.1310 W/(cm2 K), mean W 0.9953
n 1.000e+18 cm-3: mobility 291.2 cm2/Vs
  ws 0.0205 eV, loss 0.0154 eV, loss/ws 0.751
  W(ws/kT) 0.9492, M at kd=1 0.00744
  h_classical 0.5088, h 0.4857 W/(cm2 K), mean W 0.9545
n 1.968e+19 cm-3: mobility 102.2 cm2/Vs
  ws 0.0909 eV, loss 0.0439 eV, loss/ws 0.482
  W(ws/kT) 0.3899, M at kd=1 0.01801
  h_classical 3.2542, h 1.4667 W/(cm2 K), mean W 0.4507
n 1.000e+20 cm-3: mobility 80.5 cm2/Vs
  ws 0.2050 eV, loss 0.0557 eV, loss/ws 0.272
  W(ws/kT) 0.0226, M at kd=1 0.05681
  h_classical 10.9413, h 0.4674 W/(cm2 K), mean W 0.0427
flux ratio 1e18/1e17: 3.708
conductivity ratio 1e18/1e17: 3.962
share of h below ws/2 at 1e20: 0.098
matched loss/ws at kd=1: 0.0647
best loss at best n: 0.0042 eV, loss/ws 0.046
flux gain at that loss: factor 2.315
best n with loss held fixed: 2.375e+19 cm-3
narrow-line test: peak ws/kT 2.587, rule 2.576
silicon: growth power p 1.442, ws/kT 3.518
  rule gives ws/kT 3.163, n 1.591e+19 cm-3
best n at 400 K, same material data: 3.493e+19 cm-3
full theory: best n 1.964e+19 cm-3, h 1.4712 W/(cm2 K)
  evanescent s share there 0.0012
  at 1e20: h 0.4718 W/(cm2 K), s share 0.006
black-body h 6.124e-04 W/(cm2 K), enhancement 2402
depletion, 0.5 eV barrier: width at best n 5.73 nm
  flux factor there 0.452
  best n with depletion 3.431e+19 cm-3, h 0.7499 W/(cm2 K)
Debye length at best n 0.922 nm; as empty layer, flux factor 0.859
thermal speed/(d*ws) 0.1663
zero-temperature Fermi energy 0.0250 eV, over kT 0.969
ionized share, 1e18 cm-3 donors at 0.045 eV, band density 2.8e+19 cm-3: 0.763
mobility halved: best n 2.655e+19 cm-3, flux factor at old best n 0.614
all assertions hold
```
